# Lee-Low-Pines Upper Bound on the Fröhlich Polaron Ground Energy: test program

```python
# Result under test: the ground energy of the Froehlich Hamiltonian
#   H = p^2/2m + sum hw a+a + sum (V_k a_k exp(ikr) + h.c.)
# obeys E0 <= -alpha*hw (Lee-Low-Pines transformation, zero total momentum).
# hw: phonon energy; ell = sqrt(hbar/(2 m omega)): polaron length;
# alpha: coupling constant; f_k: displacement of phonon mode k.
# Model units: energy in hw, length in ell, so p^2/2m becomes k^2.
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import minimize, minimize_scalar


# ---------- few-mode model on a ring: exact matrices ----------
mode_k = np.array([1, -1, 2, -2])
phases = np.exp(1j * np.array([0.3, -1.1, 0.7, 2.0]))


def fock_states(max_total):
    every = itertools.product(range(max_total + 1), repeat=len(mode_k))
    return [s for s in every if sum(s) <= max_total]


def annihilators(states):
    index = {s: i for i, s in enumerate(states)}
    result = []
    for mode in range(len(mode_k)):
        matrix = np.zeros((len(states), len(states)))
        for s, column in index.items():
            if s[mode] > 0:
                lower = list(s)
                lower[mode] -= 1
                matrix[index[tuple(lower)], column] = math.sqrt(s[mode])
        result.append(matrix)
    return result


def transformed_matrix(states, lowering, coupling, total_momentum):
    occ = np.array(states)
    diagonal = (total_momentum - occ @ mode_k) ** 2 + occ.sum(axis=1)
    hop = sum(v * a for v, a in zip(coupling, lowering))
    return np.diag(diagonal).astype(complex) + hop + hop.conj().T


def original_matrix(states, lowering, coupling, q_max):
    q = np.arange(-q_max, q_max + 1)
    occ = np.array(states)
    matrix = np.kron(np.diag(q ** 2), np.eye(len(states))).astype(complex)
    matrix += np.kron(np.eye(len(q)), np.diag(occ.sum(axis=1)))
    for k, v, a in zip(mode_k, coupling, lowering):
        shift = np.eye(len(q), k=-int(k))   # exp(ikr)|q> = |q+k>
        term = v * np.kron(shift, a)
        matrix += term + term.conj().T
    return matrix


def coherent_energy(f, coupling, total_momentum):
    weight = np.abs(f) ** 2
    return ((total_momentum - mode_k @ weight) ** 2
            + np.sum((1 + mode_k ** 2) * weight)
            + 2 * np.real(np.sum(coupling * f)))


# first transformation: same spectrum as the original Hamiltonian
small = fock_states(3)
small_a = annihilators(small)
coupling = 0.6 * phases
full_levels = np.linalg.eigvalsh(original_matrix(small, small_a, coupling, 7))
for momentum in (0, 1):
    levels = np.linalg.eigvalsh(
        transformed_matrix(small, small_a, coupling, momentum))
    distance = np.abs(levels[:, None] - full_levels[None, :]).min(axis=1)
    assert distance.max() < 1e-9
    if momentum == 0:
        assert abs(levels[0] - full_levels[0]) < 1e-9

# energy functional: explicit coherent vectors, unsymmetric displacements
states = fock_states(9)
lowering = annihilators(states)
f_test = np.array([0.3 + 0.1j, 0.1 - 0.2j, 0.25, -0.1 + 0.2j])
vector = np.array([np.prod([f ** n / math.sqrt(math.factorial(n))
                            for f, n in zip(f_test, s)]) for s in states])
vector = vector * np.exp(-0.5 * np.sum(np.abs(f_test) ** 2))
for momentum in (0, 1):
    h = transformed_matrix(states, lowering, coupling, momentum)
    direct = np.real(vector.conj() @ h @ vector)
    assert abs(direct - coherent_energy(f_test, coupling, momentum)) < 1e-7

# global minimum of the functional at zero momentum
rng = np.random.default_rng(4)
model_bound = -np.sum(np.abs(coupling) ** 2 / (1 + mode_k ** 2))
for trial in range(4):
    found = minimize(lambda z: coherent_energy(z[:4] + 1j * z[4:], coupling, 0),
                     rng.normal(size=8))
    assert abs(found.fun - model_bound) < 1e-7

# the bound lies above the exact energy; the gap follows the pair formula
model_rows = []
for g in (0.05, 0.3, 1.0):
    v = g * phases
    exact = np.linalg.eigvalsh(transformed_matrix(states, lowering, v, 0))[0]
    bound = -np.sum(np.abs(v) ** 2 / (1 + mode_k ** 2))
    assert exact < bound
    weight = np.abs(v) ** 2 / (1 + mode_k ** 2) ** 2
    k1, k2 = np.meshgrid(mode_k, mode_k)
    pair = 2 * np.sum((k1 * k2) ** 2 * np.outer(weight, weight)
                      / (2 + (k1 + k2) ** 2))
    if g == 0.05:
        assert abs((bound - exact) / pair - 1) < 0.03   # next order is g^2
    model_rows.append((g, bound, exact, pair))

# ---------- GaN drift layer, rough typical parameters ----------
mass, hw, eps_inf, eps_static = 0.20, 0.091, 5.3, 9.5     # m_e, eV
gap, mass_axis = 3.4, 0.22                                # eV, m_e
cell_a, cell_c = 0.319, 0.519                             # nm
acoustic_d, density, sound = 8.0, 6150.0, 8000.0          # eV, kg/m3, m/s
drift_n, contact_n = 1e16, 1e19                           # cm^-3
field, critical_field = 2.0, 3.0                          # MV/cm

m_si, hw_si = mass * sc.m_e, hw * sc.e
dielectric = 1 / eps_inf - 1 / eps_static
alpha = (sc.e ** 2 / (4 * sc.pi * sc.epsilon_0 * sc.hbar)
         * math.sqrt(m_si / (2 * hw_si)) * dielectric)
ell = sc.hbar / math.sqrt(2 * m_si * hw_si) * 1e9         # nm
bound_mev = -alpha * hw * 1e3

# static phonon exchange gives the lattice part of the Coulomb energy
distance_nm = 3.0
separation = distance_nm / ell
radial = float(mp.quadosc(lambda x: mp.sin(x * separation) / (x * separation),
                          [0, mp.inf], omega=separation))
exchange = -2 * alpha * hw * (2 / math.pi) * radial
coulomb = sc.e / (4 * sc.pi * sc.epsilon_0 * distance_nm * 1e-9)
assert abs(exchange / (-coulomb * dielectric) - 1) < 1e-6

# mode sum in eV and nm, straight from the dielectric constants
coulomb_nm = sc.e / (4 * sc.pi * sc.epsilon_0) * 1e9      # eV nm
inertia = sc.hbar ** 2 / (2 * m_si) / sc.e * 1e18         # eV nm^2


def mode_integrand(k):
    v2_k2 = 0.5 * 4 * math.pi * coulomb_nm * dielectric * hw
    return 4 * math.pi / (2 * math.pi) ** 3 * v2_k2 / (hw + inertia * k * k)


mode_sum = -quad(mode_integrand, 0, np.inf)[0] * 1e3
assert abs(mode_sum / bound_mev - 1) < 1e-7


# explicit sum over the wave vectors of a cubic box, side L in units of ell
def box_sum(side, n_max=60):
    n = np.arange(-n_max, n_max + 1)
    n2 = (n[:, None, None] ** 2 + n[None, :, None] ** 2
          + n[None, None, :] ** 2).ravel()
    n2 = n2[(n2 > 0) & (n2 <= n_max ** 2)]
    k2 = (2 * math.pi / side) ** 2 * n2
    tail = 1 - 2 / math.pi * math.atan(2 * math.pi * n_max / side)
    return np.sum(4 * math.pi / (k2 * (1 + k2))) / side ** 3 + tail


box20, box40 = box_sum(20.0), box_sum(40.0)
box_limit = 2 * box40 - box20
assert box20 < box40 < 1 and abs(box_limit - 1) < 5e-3

# contents of the trial state, per alpha
phonons = 2 / math.pi * quad(lambda x: 1 / (1 + x * x) ** 2, 0, np.inf)[0]
recoil = 2 / math.pi * quad(lambda x: x * x / (1 + x * x) ** 2, 0, np.inf)[0]
interaction = -2 * 2 / math.pi * quad(lambda x: 1 / (1 + x * x), 0, np.inf)[0]
assert abs(phonons - 0.5) < 1e-8 and abs(recoil - 0.5) < 1e-8
assert abs(phonons + recoil + interaction + 1) < 1e-8


# pair correction in three dimensions, k = tan(angle)
def pair_coefficient(n_angle, n_cos):
    t, wt = np.polynomial.legendre.leggauss(n_angle)
    angle, wt = math.pi / 4 * (t + 1), math.pi / 4 * wt
    u, wu = np.polynomial.legendre.leggauss(n_cos)
    k = np.tan(angle)
    ka, kb = k[:, None, None], k[None, :, None]
    mean = np.sum(0.5 * wu * u ** 2
                  / (2 + ka ** 2 + kb ** 2 + 2 * ka * kb * u), axis=2)
    side = wt * np.sin(angle) ** 2
    return 2 * (2 / math.pi) ** 2 * (side @ mean @ side)


pair_3d = pair_coefficient(120, 80)
assert abs(pair_3d - pair_coefficient(80, 50)) < 1e-5


# localized Gaussian electron with a static lattice cloud
def product_energy(b, a):
    r = np.linspace(0, 8 / b, 1201)
    k = np.linspace(0, 8 * b, 201)
    psi = np.exp(-0.5 * (b * r) ** 2)
    norm = simpson(r ** 2 * psi ** 2, x=r)
    slope = np.gradient(psi, r, edge_order=2)
    kinetic = simpson(r ** 2 * slope ** 2, x=r) / norm
    form = simpson(r ** 2 * psi ** 2 * np.sinc(np.outer(k, r) / math.pi),
                   x=r, axis=1) / norm
    return kinetic - a * 2 / math.pi * simpson(form ** 2, x=k)


def best_product(a):
    return minimize_scalar(product_energy, bounds=(0.01, 6), args=(a,),
                           method="bounded", options={"xatol": 1e-7}).fun


localized = best_product(alpha)
crossing = 3 * math.pi
assert abs(localized / (-alpha ** 2 / (3 * math.pi)) - 1) < 1e-3
assert abs(best_product(crossing) / -crossing - 1) < 1e-3
assert best_product(0.9 * crossing) > -0.9 * crossing
assert best_product(1.1 * crossing) < -1.1 * crossing

# ---------- sizes of neglected effects ----------
cell_volume = math.sqrt(3) / 2 * cell_a ** 2 * cell_c
k_zone = (6 * math.pi ** 2 / cell_volume) ** (1 / 3)      # nm^-1
x_zone = k_zone * ell
zone_mev = -quad(mode_integrand, 0, k_zone)[0] * 1e3


def kane_energy(x):   # e(1 + e*hw/gap) = x^2, energies in hw
    return (math.sqrt(1 + 4 * x * x * hw / gap) - 1) / (2 * hw / gap)


kane_mev = bound_mev * 2 / math.pi * quad(
    lambda x: 1 / (1 + kane_energy(x)), 0, x_zone)[0]


def direction_integral(c):
    inverse_mass = (1 - c * c) + c * c * mass / mass_axis
    return quad(lambda x: 1 / (1 + inverse_mass * x * x), 0, np.inf)[0]


aniso_mev = bound_mev * 2 / math.pi * quad(direction_integral, 0, 1)[0]


def acoustic_integrand(k):   # SI, second-order deformation-potential shift
    strength = (acoustic_d * sc.e) ** 2 * sc.hbar * k / (2 * density * sound)
    cost = sc.hbar * sound * k + (sc.hbar * k) ** 2 / (2 * m_si)
    return k * k / (2 * math.pi ** 2) * strength / cost


kz_si = k_zone * 1e9
acoustic_mev = -kz_si * quad(lambda y: acoustic_integrand(y * kz_si) / sc.e,
                             1e-9, 1)[0] * 1e3

# absorption at the band edge: no real shift, broadening 2 n alpha hw
eta = 1e-3


def propagator(x):
    return 1 / (1 - x * x + 1j * eta)


parts = []
for part in (np.real, np.imag):
    near = quad(lambda x: float(part(propagator(x))), 0, 2,
                points=[1], limit=500)[0]
    far = quad(lambda x: float(part(propagator(x))), 2, np.inf)[0]
    parts.append(2 / math.pi * (near + far))
assert abs(parts[0]) < 2e-3 and abs(-2 * parts[1] - 2) < 4e-3

thermal_rows = []
for temperature in (300.0, 425.0):
    n_phonon = 1 / math.expm1(hw_si / (sc.k * temperature))
    thermal_rows.append((temperature, n_phonon, (1 + n_phonon) * bound_mev,
                         2 * n_phonon * alpha * hw * 1e3))

states_300 = 2 * (m_si * sc.k * 300 / (2 * math.pi * sc.hbar ** 2)) ** 1.5 / 1e6


def plasma_mev(n_cm3):
    frequency = math.sqrt(n_cm3 * 1e6 * sc.e ** 2
                          / (sc.epsilon_0 * eps_inf * m_si))
    return sc.hbar * frequency / sc.e * 1e3


drop_mev = field * 1e8 * ell * 1e-9 * 1e3
field_phonon = hw / (ell * 1e-9) / 1e8

# ---------- output ----------
print("FEW-MODE MODEL, energies in hw")
for g, bound, exact, pair in model_rows:
    print(f"g={g:.2f}: bound {bound:.7f}, diagonalized {exact:.7f}")
    print(f"   gap {bound - exact:.4e}, pair formula {pair:.4e}")
print("THREE DIMENSIONS, energies in alpha*hw")
print(f"box sum, L = 20 ell: {-box20:.4f}")
print(f"box sum, L = 40 ell: {-box40:.4f}")
print(f"extrapolated to infinite L: {-box_limit:.4f}")
print(f"phonon number / alpha: {phonons:.4f}")
print(f"recoil energy: {recoil:.4f}")
print(f"interaction energy: {interaction:.4f}")
print(f"pair correction / (alpha^2 hw): {-pair_3d:.5f}")
print(f"alpha where Gaussian bound crosses: {crossing:.3f}")
print("GaN INPUTS (rough)")
print(f"mass {mass:.2f} m_e, along axis {mass_axis:.2f} m_e")
print(f"phonon energy {hw * 1e3:.1f} meV, gap {gap:.1f} eV")
print(f"eps_inf {eps_inf:.1f}, eps_static {eps_static:.1f}")
print(f"lattice constants {cell_a:.3f}, {cell_c:.3f} nm")
print(f"acoustic deformation potential {acoustic_d:.1f} eV")
print(f"mass density {density:.0f} kg/m3, sound {sound:.0f} m/s")
print("GaN RESULTS")
print(f"1/eps_inf - 1/eps_static: {dielectric:.5f}")
print(f"alpha: {alpha:.4f}")
print(f"polaron length ell: {ell:.3f} nm")
print(f"upper bound -alpha*hw: {bound_mev:.2f} meV")
print(f"same from dielectric mode sum: {mode_sum:.2f} meV")
print(f"mean phonon number: {phonons * alpha:.3f}")
print(f"localized Gaussian bound: {localized * hw * 1e3:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"pair correction: {-pair_3d * alpha ** 2 * hw * 1e3:.3f} meV")
print(f"zone radius: {k_zone:.2f} 1/nm, times ell {x_zone:.2f}")
print(f"bound with zone cutoff: {zone_mev:.2f} meV")
print(f"cutoff and nonparabolic band: {kane_mev:.2f} meV")
print(f"bound with anisotropic mass: {aniso_mev:.2f} meV")
print(f"acoustic-phonon shift: {acoustic_mev:.2f} meV")
for temperature, n_phonon, shift, width in thermal_rows:
    print(f"{temperature:.0f} K: phonon occupation {n_phonon:.4f}")
    print(f"   edge shift {shift:.2f} meV, broadening {width:.2f} meV")
print(f"band density of states, 300 K: {states_300:.2e} cm^-3")
for name, n in (("drift", drift_n), ("contact", contact_n)):
    print(f"{name} layer {n:.0e} cm^-3: n/Nc {n / states_300:.4f}, "
          f"plasma {plasma_mev(n):.1f} meV")
print(f"drop over ell at {field:.1f} MV/cm: {drop_mev:.0f} meV")
print(f"field where drop equals hw: {field_phonon:.3f} MV/cm")
print(f"breakdown field (rough input): {critical_field:.0f} MV/cm")
print("no test failed")
```

Running it gives:

```
FEW-MODE MODEL, energies in hw
g=0.05: bound -0.0035000, diagonalized -0.0035022
   gap 2.2474e-06, pair formula 2.2457e-06
g=0.30: bound -0.1260000, diagonalized -0.1289924
   gap 2.9924e-03, pair formula 2.9104e-03
g=1.00: bound -1.4000000, diagonalized -1.8492933
   gap 4.4929e-01, pair formula 3.5931e-01
THREE DIMENSIONS, energies in alpha*hw
box sum, L = 20 ell: -0.8597
box sum, L = 40 ell: -0.9292
extrapolated to infinite L: -0.9988
phonon number / alpha: 0.5000
recoil energy: 0.5000
interaction energy: -2.0000
pair correction / (alpha^2 hw): -0.01592
alpha where Gaussian bound crosses: 9.425
GaN INPUTS (rough)
mass 0.20 m_e, along axis 0.22 m_e
phonon energy 91.0 meV, gap 3.4 eV
eps_inf 5.3, eps_static 9.5
lattice constants 0.319, 0.519 nm
acoustic deformation potential 8.0 eV
mass density 6150 kg/m3, sound 8000 m/s
GaN RESULTS
1/eps_inf - 1/eps_static: 0.08342
alpha: 0.4561
polaron length ell: 1.447 nm
upper bound -alpha*hw: -41.51 meV
same from dielectric mode sum: -41.51 meV
mean phonon number: 0.228
localized Gaussian bound: -2.01 meV
NEGLECTED EFFECTS
pair correction: -0.301 meV
zone radius: 10.90 1/nm, times ell 15.77
bound with zone cutoff: -39.84 meV
cutoff and nonparabolic band: -44.92 meV
bound with anisotropic mass: -42.17 meV
acoustic-phonon shift: -1.08 meV
300 K: phonon occupation 0.0305
   edge shift -42.78 meV, broadening 2.53 meV
425 K: phonon occupation 0.0909
   edge shift -45.28 meV, broadening 7.55 meV
band density of states, 300 K: 2.24e+18 cm^-3
drift layer 1e+16 cm^-3: n/Nc 0.0045, plasma 3.6 meV
contact layer 1e+19 cm^-3: n/Nc 4.4554, plasma 114.1 meV
drop over ell at 2.0 MV/cm: 289 meV
field where drop equals hw: 0.629 MV/cm
breakdown field (rough input): 3 MV/cm
no test failed
```
